# Anisotropy of an S = 10 cluster from its oscillating tunnel splitting

## Model and readings

I treat a model cluster of the Fe8 kind as one spin, $S=$ 10, with

$$H=-DS_z^2+E(S_x^2-S_y^2)+hS_x,\qquad h=g\mu_B B,\qquad D,E>0 .$$

The spin operators are dimensionless. The easy axis is $z$, the hard axis is $x$, and the field $B$ lies along $x$. I assume $g=$ 2 for the model. I want $D$ and $E$.

The readings below were made for this exercise and rounded as data are. The ground splitting at zero field is $\Delta_0/k_B=$ 7.2 × 10⁻¹⁰ K, with a standard error of 7 × 10⁻¹¹ K. The splitting vanishes at these positive fields, each with a standard error of 0.002 T:

| $n$ | $B_n$ (T) |
|---|---|
| 0 | 0.140 |
| 1 | 0.417 |
| 2 | 0.698 |
| 3 | 0.974 |

I take all the errors as independent.

## What the zero-field splitting measures

With $S_\pm=S_x\pm iS_y$, the transverse term is $(E/2)(S_+^2+S_-^2)$. It changes $M$ by 2, so for integer $S$ the states $M=-S$ and $M=S$ are first joined at order $S$ in $E$, by a single chain of $S$ steps.

- **Numerator.** The matrix elements along the chain multiply to $(E/2)^S(2S)!$.
- **Denominator.** The intermediate states are $M=-S+2k$ with $k=1,\dots,S-1$. They lie above the ground level by $D(S^2-M^2)=4Dk(S-k)$. These gaps multiply to $(4D)^{S-1}[(S-1)!]^2$.

A rotation by $\pi$ about $x$ swaps $M=\pm S$, so their diagonal shifts are equal. The splitting is then twice the modulus of the coupling:

$$\Delta_0=8D\,C\left(\frac{E}{8D}\right)^S,\qquad C=\frac{(2S)!}{[(S-1)!]^2}. \tag{1}$$

For half-integer $S$ the two states differ by an odd $M$, so the chain never joins them. Kramers' theorem gives zero splitting at $B=0$.

## What the quench fields measure

I look for a field at which $H$ factorises. Let

$$L=\sqrt{D+E}\,S_z+i\sqrt{2E}\,S_y,\qquad h_0=\sqrt{2E(D+E)} .$$

Since $[S_z,S_y]=-iS_x$,

$$LL^\dagger=(D+E)S_z^2+2E\,S_y^2-h_0S_x .$$

Using $S_x^2+S_y^2+S_z^2=S(S+1)$, I get at $h=h_0$

$$H=E\,S(S+1)-LL^\dagger .$$

Now let $U=e^{i\pi S_z}$ and $R=e^{i\pi S_x}$. For integer $S$, $U^2=R^2=1$ and $RU=UR$. Also $ULU=L^\dagger$ and $RLR=-L$. Hence $K=LU$ obeys

$$K^2=LL^\dagger,\qquad RK=-KR .$$

$K$ therefore commutes with $H$ at this field, while it reverses the parity $R$. The ground level belongs to the largest eigenvalue of $LL^\dagger$, which is positive. If $\psi$ is a ground state of definite parity, $K\psi$ is nonzero, has the same energy and has the opposite parity. The two lowest levels coincide, so $h_0$ is a quench field.

For the further zeros I take the ladder $h=\pm(2n+1)h_0$ with $n=0,\dots,S-1$. That is $2S$ equally spaced diabolical points, counting both field directions. The derivation above covers $n=0$; I test the other rungs by diagonalisation once I have $D$ and $E$.

The ladder means $B_n=(n+\tfrac12)\Delta B$, with

$$b\equiv g\mu_B\Delta B=2\sqrt{2E(D+E)} . \tag{2}$$

## Fitting the spacing

Minimising $\sum_n[B_n-(n+\tfrac12)\Delta B]^2$ gives

$$\Delta B=\frac{\sum_n(n+\frac12)B_n}{\sum_n(n+\frac12)^2},\qquad \sigma_{\Delta B}=\frac{\sigma_B}{\sqrt{\sum_n(n+\frac12)^2}} .$$

I find $\Delta B=$ 0.2785 T with a standard error of 0.0004 T. Every residual is smaller than the reading error. In temperature units, $b/k_B=$ 0.3742 K.

## Inverting for D and E

Let $r=E/D$. Dividing (1) by (2) removes $D$:

$$\frac{\Delta_0}{b}=\frac{4C\,(r/8)^S}{\sqrt{2r(1+r)}} . \tag{3}$$

The logarithmic slope of the right-hand side with respect to $\ln r$ is $S-q$, where

$$q=\frac{1+2r}{2(1+r)} .$$

Since $q<1$, the slope is positive for $S=10$ and (3) has one root. It is $r=$ 0.1676. Then

$$D=\frac{b}{2\sqrt{2r(1+r)}}$$

gives a first estimate $D/k_B=$ 0.2991 K.

Equation (1) is of leading order in $r$, so I correct it. I diagonalise the full $(2S+1)$-dimensional matrix at this $r$ and zero field. Its splitting is $G=$ 1.053 times that of (1). I replace $\Delta_0$ by $\Delta_0/G$ in (3) and solve again:

- $r=$ 0.1667
- $D/k_B=$ 0.3000 K
- $E/k_B=$ 0.05001 K

Diagonalising once more with these values gives $\Delta_0/k_B=$ 7.20 × 10⁻¹⁰ K. This agrees with the reading to better than half a percent, so I stop here.

## How the errors carry through

I hold $G$ fixed and differentiate the logarithms of (3) and (2):

$$d\ln r=\frac{d\ln\Delta_0-d\ln b}{S-q},\qquad d\ln D=d\ln b-q\,d\ln r .$$

Eliminating $d\ln r$, and using $E=rD$,

$$d\ln D=\frac{S\,d\ln b-q\,d\ln\Delta_0}{S-q},$$

$$d\ln E=\frac{(S-1)\,d\ln b+(1-q)\,d\ln\Delta_0}{S-q}.$$

With relative errors $\epsilon_b=\sigma_{\Delta B}/\Delta B$ and $\epsilon_\Delta=\sigma_{\Delta_0}/\Delta_0$, independence gives to first order

$$\frac{\sigma_D}{D}=\frac{\sqrt{S^2\epsilon_b^2+q^2\epsilon_\Delta^2}}{S-q},\qquad
\frac{\sigma_E}{E}=\frac{\sqrt{(S-1)^2\epsilon_b^2+(1-q)^2\epsilon_\Delta^2}}{S-q}.$$

Here $\epsilon_b=$ 0.16 % and $\epsilon_\Delta=$ 9.7 %. The high power of $r$ in (1) works in my favour: the splitting error reaches $D$ multiplied by $q/(S-q)=$ 0.061 and $E$ multiplied by $(1-q)/(S-q)=$ 0.045. Even so, it contributes more than the field error to both parameters. A splitting read too high makes $D$ too low and $E$ too high.

The assumed $g$ enters through $b$. A relative error in $g$ therefore reaches $D$ multiplied by $S/(S-q)=$ 1.06. I leave it out of the error budget because $g$ is a premise of the model.

## Testing the ladder

With the inferred $D$ and $E$, I diagonalise $H$ at $h=(2n+1)h_0$ for all ten values of $n$. In each case the gap between the two lowest levels is below a hundredth of the zero-field splitting. Reversing the field leaves the spectrum unchanged, because $U$ turns $S_x$ into $-S_x$, so the ten negative fields follow. Midway between the first two positive zeros, at $h=2h_0$, the gap reopens to 1.09 times its zero-field value. The ladder used in the fit is thus consistent with the parameters it produced.

## Result

| Parameter | Value (K) | Standard error (K) |
|---|---|---|
| $D/k_B$ | 0.3000 | 0.0018 |
| $E/k_B$ | 0.05001 | 0.00023 |